# Exciton annihilation and the loss of emission yield in a monolayer: verification in Python

```python
# Result under test: excitons with dn/dt = G - n/tau - k n^2 emit with half
# their low-density yield at the generation rate G_half = 2/(k tau^2).
# n: excitons per area; G: excitons generated per area and time;
# tau: linear lifetime, 1/tau = 1/tau_r + 1/tau_nr (radiative, nonradiative);
# k: annihilation coefficient, k n^2 = excitons lost per area and time.
# Yield = photons emitted per exciton generated.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import gammaln


def steady_density(G, tau, k):
    return 2 * G * tau / (1 + np.sqrt(1 + 4 * k * G * tau**2))


def simulate(G, tau_r, tau_nr, k):
    """Switch on G, wait for the steady state, then count photons."""
    tau = 1 / (1 / tau_r + 1 / tau_nr)

    def rhs(t, s):
        n = s[0]
        return [G - n / tau_r - n / tau_nr - k * n * n, n / tau_r]

    opts = dict(method="LSODA", rtol=1e-10, atol=1e-13 * G * tau)
    settled = solve_ivp(rhs, (0, 40 * tau), [0.0, 0.0], **opts).y[0, -1]
    window = 5 * tau
    end = solve_ivp(rhs, (0, window), [settled, 0.0], **opts).y[:, -1]
    return end[0], end[1] / (G * window)


# --- steady state, yield and half point from time integration ---
worst_half = 0.0
for tau_r, tau_nr, k in [(7.0, 1.3, 0.37), (2.0, 5.0, 4.1), (10.0, 10 / 9, 1.0)]:
    tau = 1 / (1 / tau_r + 1 / tau_nr)
    unit = 1 / (k * tau**2)
    low_yield = simulate(1e-7 * unit, tau_r, tau_nr, k)[1]
    assert abs(low_yield / (tau / tau_r) - 1) < 1e-5
    previous = 1.0
    for x in (0.01, 0.3, 2.0, 15.0, 400.0):
        n_sim, y_sim = simulate(x * unit, tau_r, tau_nr, k)
        assert abs(n_sim / steady_density(x * unit, tau, k) - 1) < 1e-6
        relative = y_sim / low_yield
        assert abs(relative * (1 + k * tau * n_sim) - 1) < 1e-5
        assert relative < previous
        previous = relative
    G_found = brentq(lambda G: simulate(G, tau_r, tau_nr, k)[1] / low_yield - 0.5,
                     0.1 * unit, 20 * unit, rtol=1e-9)
    worst_half = max(worst_half, abs(G_found * k * tau**2 / 2 - 1))
    weak = simulate(1e-3 * unit, tau_r, tau_nr, k)[1] / low_yield
    strong = simulate(1e6 * unit, tau_r, tau_nr, k)[1] / low_yield
    # next terms of the two expansions are 2e-3 and 5e-4
    assert abs((1 - weak) / 1e-3 - 1) < 4e-3
    assert abs(strong * 1e3 - 1) < 1e-3
assert worst_half < 1e-5

# --- relaxation rate of a small deviation at the half point ---
tau, k = 1.7, 0.6
n0 = 1 / (k * tau)
G0 = 2 / (k * tau**2)
path = solve_ivp(lambda t, n: G0 - n / tau - k * n * n, (0, 0.5 * tau),
                 [n0 * 1.001], method="DOP853", rtol=1e-12, atol=1e-14)
relax_tau = -np.log((path.y[0, -1] - n0) / (0.001 * n0)) / 0.5
assert abs(relax_tau / 3 - 1) < 2e-3

# --- whole excitons: master equation with s excitons lost per pair event ---
mean_half = 200
master = {}
for s in (1, 2):
    pair_rate = 2 * (1 / mean_half) / s      # k = s * pair_rate / 2, tau = 1
    birth = 2.0 * mean_half
    top = 2 * mean_half
    M = np.zeros((top + 1, top + 1))
    for N in range(top + 1):
        moves = [(N + 1, birth), (N - 1, float(N)),
                 (N - s, pair_rate * N * (N - 1) / 2)]
        for target, rate in moves:
            if 0 <= target <= top and rate > 0:
                M[target, N] += rate
                M[N, N] -= rate
    M[-1, :] = 1.0
    b = np.zeros(top + 1)
    b[-1] = 1.0
    prob = np.linalg.solve(M, b)
    master[s] = prob @ np.arange(top + 1) / birth
    # number fluctuations correct the rate equation at order 1/mean_half
    assert abs(master[s] - 0.5) < 1 / mean_half

# --- Gaussian spot, y = k tau n, x = k G tau^2, lengths in um ---


def spot_yield(x_peak, w, L, cells=1200, R=6.0):
    """Collected relative yield from L^2 lap(y) - y - y^2 + x(r) = 0."""
    edge = np.linspace(0, R, cells + 1)
    r = 0.5 * (edge[1:] + edge[:-1])
    dr = R / cells
    x = x_peak * np.exp(-2 * r**2 / w**2)
    up = L**2 * edge[1:] / (r * dr**2)
    down = L**2 * edge[:-1] / (r * dr**2)
    up[-1] = 0.0
    y = x.copy()
    for _ in range(60):
        lap = -(up + down) * y
        lap[:-1] += up[:-1] * y[1:]
        lap[1:] += down[1:] * y[:-1]
        residual = lap - y - y * y + x
        band = np.zeros((3, cells))
        band[0, 1:] = up[:-1]
        band[1] = -(up + down) - 1 - 2 * y
        band[2, :-1] = down[1:]
        step = solve_banded((1, 1), band, -residual)
        y = y + step
        if np.max(np.abs(step)) < 1e-11 * x_peak:
            break
    else:
        raise RuntimeError("spot solver did not converge")
    return np.sum(y * r) / np.sum(x * r)


def spot_formula(y):
    return (2 * y - np.log(1 + y)) / (y + y * y)


for y in (0.2, 1.0, 1.9, 6.0):
    assert abs(spot_yield(y + y * y, 1.0, 0.0) / spot_formula(y) - 1) < 1e-4

tau_ns, tau_r_ns, k_cm = 1.0, 10.0, 0.1
D_cm, w_um = 1.0, 1.0
tau_s = tau_ns * 1e-9
L_um = np.sqrt(D_cm * tau_s) * 1e4
overlap = (w_um**2 / 4) * quad(lambda q: q * np.exp(-q * q * w_um**2 / 4)
                               / (1 + (L_um * q)**2)**2, 0, 40)[0]
deficit = (1 - spot_yield(1e-3, w_um, L_um)) / 1e-3
assert abs(deficit / overlap - 1) < 5e-3
y_local = brentq(lambda y: spot_formula(y) - 0.5, 0.5, 10)
local_factor = (y_local + y_local**2) / 2
diff_factor = brentq(lambda x: spot_yield(x, w_um, L_um) - 0.5, 1, 60) / 2
fine_factor = brentq(lambda x: spot_yield(x, w_um, L_um, 2400) - 0.5, 1, 60) / 2
assert abs(diff_factor / fine_factor - 1) < 1e-3

# --- two-dimensional chemical equilibria, densities in cm^-2 ---
m_e = m_h = 0.5                       # in free-electron masses
E_X, E_T = 0.4, 0.03                  # exciton and trion binding, eV
kB_eV = const.k / const.e


def mass_action(m1, m2, weight, E, T):
    """n1 n2 / n12 for 1 + 2 <-> 12; weight = g1 g2 / g12."""
    reduced = m1 * m2 / (m1 + m2) * const.m_e
    return (weight * reduced * const.k * T / (2 * np.pi * const.hbar**2)
            * np.exp(-E / (kB_eV * T)) * 1e-4)


def free_fraction(n, T):
    K = mass_action(m_e, m_h, 1.0, E_X, T)
    return 2 * K / (K + np.sqrt(K * K + 4 * K * n)) if n > 0 else 1.0


def box_states(m, T):
    """Thermal number of plane-wave states per cm^2, by explicit sum."""
    side = 2e-7
    j = np.arange(-400, 401)
    E = (const.hbar * 2 * np.pi * j / side)**2 / (2 * m * const.m_e)
    return np.sum(np.exp(-E / (const.k * T)))**2 / side**2 * 1e-4


def mean_count(logw):
    p = np.exp(logw - logw.max())
    return np.sum(p * np.arange(len(p))) / np.sum(p)


n_half = 1 / (k_cm * tau_s)
G_half = 2 / (k_cm * tau_s**2)
T = 300.0
n_res = 1e11                          # residual electrons, cm^-2
K_T = mass_action(m_e + m_h, m_e, 4.0, E_T, T)
trion_fraction = n_res / (n_res + K_T)

pairs = 1000000
area = pairs / n_half
j = np.arange(pairs + 1)
q_e = 2 * box_states(m_e, T) * area
q_h = 2 * box_states(m_h, T) * area
q_x = 4 * box_states(m_e + m_h, T) * area
q_t = 2 * box_states(2 * m_e + m_h, T) * area
logw = (j * np.log(q_e * q_h) + (pairs - j) * (np.log(q_x) + E_X / (kB_eV * T))
        - 2 * gammaln(j + 1) - gammaln(pairs - j + 1))
assert abs(mean_count(logw) / pairs / free_fraction(n_half, T) - 1) < 5e-3
electrons = n_res * area
logw = ((pairs - j) * np.log(q_x) + (electrons - j) * np.log(q_e)
        + j * (np.log(q_t) + E_T / (kB_eV * T)) - gammaln(j + 1)
        - gammaln(pairs - j + 1) - gammaln(electrons - j + 1))
# electrons bound in trions lower the free density by under one per cent
assert abs(mean_count(logw) / pairs / trion_fraction - 1) < 1e-2

# --- worked example: rough regime of a supported monolayer semiconductor ---
photon_eV, absorb = 2.33, 0.05
heat = G_half * photon_eV * const.e                    # W/cm^2 absorbed
intensity = heat / absorb
power_uW = intensity * np.pi * (w_um * 1e-4)**2 / 2 * 1e6
Y0 = tau_ns / tau_r_ns
traps = 1e12
trap_rate = n_half * (1 / tau_s - 1 / (tau_r_ns * 1e-9))
reset_ns = 0.1 * traps / trap_rate * 1e9
radius_nm = 1.0
covered = np.pi * (radius_nm * 1e-7)**2 * n_half
h_int, d_ox, kappa_ox = 1e7, 300e-9, 1.4               # SI units
warming = heat * 1e4 * (1 / h_int + d_ox / kappa_ox)
neighbours = np.pi * D_cm * tau_s * n_half

print("TESTS")
print(f"half point, largest relative error: {worst_half:.1e}")
print(f"relaxation rate at half point: {relax_tau:.3f} /tau")
print(f"master eq. rel. yield, 1 lost per event: {master[1]:.4f}")
print(f"master eq. rel. yield, 2 lost per event: {master[2]:.4f}")
print(f"mean exciton number in master eq.: about {mean_half}")
print("INPUTS")
print(f"tau = {tau_ns:.1f} ns, tau_r = {tau_r_ns:.1f} ns")
print(f"k = {k_cm:.2f} cm2/s")
print(f"photon energy = {photon_eV:.2f} eV, absorption = {100*absorb:.0f} %")
print("HALF POINT")
print(f"low-density yield Y0 = {100*Y0:.1f} %")
print(f"yield at half point = {50*Y0:.1f} %")
print(f"n_half = {n_half:.2e} cm^-2")
print(f"G_half = {G_half:.2e} cm^-2 s^-1")
print(f"linear loss = {n_half/tau_s:.2e} cm^-2 s^-1")
print(f"annihilation loss = {k_cm*n_half**2:.2e} cm^-2 s^-1")
print(f"absorbed intensity = {heat:.2f} W/cm2")
print(f"incident intensity = {intensity:.0f} W/cm2")
print("G/G_half   n (cm^-2)   Y/Y0    Y (%)")
for g in (0.01, 0.1, 1.0, 10.0, 100.0):
    n = steady_density(g * G_half, tau_s, k_cm)
    rel = n / (g * G_half * tau_s)
    print(f"{g:7.2f}   {n:.3e}   {rel:.4f}  {100*Y0*rel:.3f}")
print("GAUSSIAN SPOT AND DIFFUSION")
print(f"1/e2 radius = {w_um:.1f} um, D = {D_cm:.1f} cm2/s")
print(f"diffusion length sqrt(D tau) = {1000*L_um:.0f} nm")
print(f"power for peak at G_half = {power_uW:.2f} uW")
print(f"collected Y/Y0, peak at G_half, D=0: {spot_formula(1.0):.4f}")
print(f"same with diffusion: {spot_yield(2.0, w_um, L_um):.4f}")
print(f"central k tau n for half yield, D=0: {y_local:.3f}")
print(f"peak G/G_half for half yield, D=0: {local_factor:.3f}")
print(f"same with diffusion: {diff_factor:.3f}")
print(f"neighbours within diffusion length: {neighbours:.1f}")
print(f"k/(4 pi D) = {k_cm/(4*np.pi*D_cm):.4f}")
print("OTHER NEGLECTED EFFECTS")
print(f"masses m_e = m_h = {m_e:.1f} m0")
print(f"binding: exciton {E_X:.2f} eV, trion {E_T:.2f} eV")
print(f"ionized at n_half, 300 K: {100*free_fraction(n_half, 300.0):.2f} %")
print(f"ionized at n_half, 360 K: {100*free_fraction(n_half, 360.0):.2f} %")
print(f"ionized at n_half/100, 300 K: {100*free_fraction(n_half/100, 300.0):.2f} %")
print(f"residual electrons = {n_res:.1e} cm^-2")
print(f"trion share at 300 K: {100*trion_fraction:.2f} %")
print(f"trap density = {traps:.1e} cm^-2")
print(f"trap reset time for 10 % filling: {reset_ns:.1f} ns")
print(f"area covered, radius {radius_nm:.1f} nm: {100*covered:.3f} %")
print(f"interface conductance = {h_int/1e6:.0f} MW/(m2 K)")
print(f"oxide: {d_ox*1e9:.0f} nm, {kappa_ox:.1f} W/(m K)")
print(f"warming of the layer: {1000*warming:.1f} mK")
print("finished without a failed check")
```

Output:

```
TESTS
half point, largest relative error: 3.0e-07
relaxation rate at half point: 3.001 /tau
master eq. rel. yield, 1 lost per event: 0.5003
master eq. rel. yield, 2 lost per event: 0.5001
mean exciton number in master eq.: about 200
INPUTS
tau = 1.0 ns, tau_r = 10.0 ns
k = 0.10 cm2/s
photon energy = 2.33 eV, absorption = 5 %
HALF POINT
low-density yield Y0 = 10.0 %
yield at half point = 5.0 %
n_half = 1.00e+10 cm^-2
G_half = 2.00e+19 cm^-2 s^-1
linear loss = 1.00e+19 cm^-2 s^-1
annihilation loss = 1.00e+19 cm^-2 s^-1
absorbed intensity = 7.47 W/cm2
incident intensity = 149 W/cm2
G/G_half   n (cm^-2)   Y/Y0    Y (%)
   0.01   1.962e+08   0.9808  9.808
   0.10   1.708e+09   0.8541  8.541
   1.00   1.000e+10   0.5000  5.000
  10.00   4.000e+10   0.2000  2.000
 100.00   1.365e+11   0.0683  0.683
GAUSSIAN SPOT AND DIFFUSION
1/e2 radius = 1.0 um, D = 1.0 cm2/s
diffusion length sqrt(D tau) = 316 nm
power for peak at G_half = 2.35 uW
collected Y/Y0, peak at G_half, D=0: 0.6534
same with diffusion: 0.7106
central k tau n for half yield, D=0: 1.873
peak G/G_half for half yield, D=0: 2.691
same with diffusion: 3.634
neighbours within diffusion length: 31.4
k/(4 pi D) = 0.0080
OTHER NEGLECTED EFFECTS
masses m_e = m_h = 0.5 m0
binding: exciton 0.40 eV, trion 0.03 eV
ionized at n_half, 300 K: 0.51 %
ionized at n_half, 360 K: 2.00 %
ionized at n_half/100, 300 K: 4.95 %
residual electrons = 1.0e+11 cm^-2
trion share at 300 K: 4.24 %
trap density = 1.0e+12 cm^-2
trap reset time for 10 % filling: 11.1 ns
area covered, radius 1.0 nm: 0.031 %
interface conductance = 10 MW/(m2 K)
oxide: 300 nm, 1.4 W/(m K)
warming of the layer: 23.5 mK
finished without a failed check
```
